**Barrier for one expected reversal in a billion bits over ten years**

The program examines the result Δ = ln(N f0 t) for the barrier, in units of k_BT, at which an array of N equal bits has one expected reversal in the time t; f0 is the attempt frequency. The Arrhenius rate f0 exp(−Δ) is taken as the premise and is not tested. The program asserts that a root search on the matrix exponential of the two-state rate equation gives the same barrier as the logarithm, and that a small array simulated attempt by attempt has the predicted mean count and chance of no reversal. It also asserts the barrier for a one per cent chance of any reversal, the effect of a Gaussian spread of barriers (by quadrature), and the loss at a higher temperature with fixed barrier energy. For N = 10^9, t = 10 years and f0 = 1 GHz the output shows a barrier of 61.02 k_BT, or 1.577 eV at 300 K. A spread of 3 k_BT raises the required mean barrier to 65.52 k_BT. At 358.15 K the original uniform barrier would allow about 20,000 reversals.

## Verification by program

```python
"""
Result under test: N bits with equal barrier E, each reversing at the rate
    Gamma = f0 * exp(-Delta),   Delta = E / (k_B T),
have one expected reversal in the storage time t when Delta = ln(N f0 t).
For N = 1e9, t = 10 years, f0 = 1e9 per second, this is about 61.
Symbols: f0 attempt frequency, sigma standard deviation of Delta over bits,
q allowed probability that any bit of the array reverses.
The Arrhenius rate with constant f0 is the premise, not a tested result.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq

n_bits = 1.0e9
years = 10.0
f0 = 1.0e9
T0 = 300.0
T_hot = 358.15
sigma = 3.0
q = 0.01
t = years * constants.Julian_year


def wrong_probability(delta):
    """Probability that a bit is in the wrong state at time t."""
    a = f0 * t * np.exp(-delta)
    generator = np.array([[-a, a], [a, -a]])
    return expm(generator)[1, 0]


# Barrier from the logarithm and from the two-state rate equation
delta_single = np.log(f0 * t)
delta_array = np.log(n_bits * f0 * t)
delta_root = brentq(lambda d: n_bits * wrong_probability(d) - 1.0, 45.0, 80.0)
assert abs(delta_root - delta_array) < 1e-5  # rounding in the tiny element
assert abs(delta_array - 61.0) < 0.5

# Closed form of the wrong-bit probability where double reversals matter
for delta in (delta_single - 1.0, delta_single, delta_single + 2.0):
    a = f0 * t * np.exp(-delta)
    closed = 0.5 * (1.0 - np.exp(-2.0 * a))
    assert abs(wrong_probability(delta) - closed) < 1e-10

# Small array simulated attempt by attempt, barrier set by the same rule
rng = np.random.default_rng(12345)
small_bits, attempts, arrays = 200, 50, 4000
small_delta = np.log(small_bits * attempts)
counts = np.empty(arrays)
for i in range(arrays):
    draws = rng.random((small_bits, attempts))
    counts[i] = np.count_nonzero(draws < np.exp(-small_delta))
sim_mean = counts.mean()
sim_none = np.mean(counts == 0)
# Tolerances are about four standard errors of the sampling
assert abs(sim_mean - 1.0) < 0.065
assert abs(sim_none - np.exp(-1.0)) < 0.031

# Barrier for a small chance of any reversal, from the product over bits
delta_q = delta_array - np.log(-np.log1p(-q))


def any_reversal(delta):
    p_first = -np.expm1(-f0 * t * np.exp(-delta))
    return -np.expm1(n_bits * np.log1p(-p_first))


delta_q_root = brentq(lambda d: any_reversal(d) - q, 50.0, 80.0)
assert abs(delta_q_root - delta_q) < 1e-6
p_any = any_reversal(delta_array)
assert abs(p_any - (1.0 - np.exp(-1.0))) < 1e-6


def spread_loss(mean):
    """Expected reversed bits and their mean barrier, by quadrature."""
    d = np.linspace(mean - 12 * sigma, mean + 12 * sigma, 40001)
    step = d[1] - d[0]
    density = np.exp(-0.5 * ((d - mean) / sigma) ** 2)
    density /= sigma * np.sqrt(2.0 * np.pi)
    lost = density * -np.expm1(-f0 * t * np.exp(-d))
    total = lost.sum() * step
    return n_bits * total, (d * lost).sum() * step / total


# Gaussian spread of barriers
delta_mean = delta_array + sigma**2 / 2
loss_raised, barrier_lost = spread_loss(delta_mean)
loss_unraised, _ = spread_loss(delta_array)
assert abs(loss_raised - 1.0) < 1e-4
assert abs(barrier_lost - (delta_mean - sigma**2)) < 1e-3
# Saturation of the weakest bits lowers the loss by a few parts in 1e4
assert abs(loss_unraised / np.exp(sigma**2 / 2) - 1.0) < 2e-3

# Same barrier energy at a higher temperature
delta_hot = delta_array * T0 / T_hot
loss_hot = np.exp(delta_array * (1.0 - T0 / T_hot))
assert abs(n_bits * wrong_probability(delta_hot) / loss_hot - 1.0) < 1e-3

kT_eV = constants.k * T0 / constants.e
print(f"number of bits N: {n_bits:.0e}")
print(f"storage time: {years:.0f} years = {t:.4e} s")
print(f"attempt frequency f0: {f0:.0e} 1/s")
print(f"attempts per bit f0 t: {f0 * t:.4e}")
print(f"attempts in whole array N f0 t: {n_bits * f0 * t:.4e}")
print(f"single-bit part ln(f0 t): {delta_single:.2f} kT")
print(f"array part ln N: {np.log(n_bits):.2f} kT")
print(f"required uniform barrier ln(N f0 t): {delta_array:.2f} kT")
print(f"barrier from rate-equation root search: {delta_root:.2f} kT")
print(f"temperature T0: {T0:.0f} K")
print(f"thermal energy k_B T0: {kT_eV:.5f} eV")
print(f"required barrier energy at T0: {delta_array * kT_eV:.3f} eV")
print(f"mean waiting time of one bit N t: {n_bits * years:.1e} years")
for delta in (60.0, 61.0):
    n_exp = n_bits * f0 * t * np.exp(-delta)
    print(f"expected reversals at {delta:.0f} kT: {n_exp:.3f}")
print(f"fraction of wrong bits at 40 kT: {wrong_probability(40.0):.3f}")
print(f"barrier change per factor ten: {np.log(10.0):.3f} kT")
print(f"chance of at least one reversal at n = 1: {p_any:.4f}")
print(f"allowed chance q of any reversal: {q:.2f}")
print(f"barrier for that chance: {delta_q:.2f} kT")
print(f"simulated small array: {small_bits} bits, {attempts} attempts each")
print(f"simulated arrays: {arrays}")
print(f"small-array barrier: {small_delta:.3f} kT")
print(f"simulated mean number of reversals: {sim_mean:.3f}")
print(f"simulated fraction without reversal: {sim_none:.3f}")
print(f"exp(-1) for comparison: {np.exp(-1.0):.3f}")
print(f"barrier spread sigma: {sigma:.1f} kT")
print(f"mean barrier needed with spread: {delta_mean:.2f} kT")
print(f"expected reversed bits at that mean: {loss_raised:.4f}")
print(f"mean barrier of the reversed bits: {barrier_lost:.2f} kT")
print(f"reversed bits if mean is not raised: {loss_unraised:.1f}")
print(f"higher temperature: {T_hot:.2f} K")
print(f"same barrier in units of kT there: {delta_hot:.2f}")
print(f"expected reversals there: {loss_hot:.3e}")
print("tests ok")
```

Running it gives:

```
number of bits N: 1e+09
storage time: 10 years = 3.1558e+08 s
attempt frequency f0: 1e+09 1/s
attempts per bit f0 t: 3.1558e+17
attempts in whole array N f0 t: 3.1558e+26
single-bit part ln(f0 t): 40.29 kT
array part ln N: 20.72 kT
required uniform barrier ln(N f0 t): 61.02 kT
barrier from rate-equation root search: 61.02 kT
temperature T0: 300 K
thermal energy k_B T0: 0.02585 eV
required barrier energy at T0: 1.577 eV
mean waiting time of one bit N t: 1.0e+10 years
expected reversals at 60 kT: 2.763
expected reversals at 61 kT: 1.017
fraction of wrong bits at 40 kT: 0.466
barrier change per factor ten: 2.303 kT
chance of at least one reversal at n = 1: 0.6321
allowed chance q of any reversal: 0.01
barrier for that chance: 65.62 kT
simulated small array: 200 bits, 50 attempts each
simulated arrays: 4000
small-array barrier: 9.210 kT
simulated mean number of reversals: 0.995
simulated fraction without reversal: 0.373
exp(-1) for comparison: 0.368
barrier spread sigma: 3.0 kT
mean barrier needed with spread: 65.52 kT
expected reversed bits at that mean: 1.0000
mean barrier of the reversed bits: 56.52 kT
reversed bits if mean is not raised: 90.0
higher temperature: 358.15 K
same barrier in units of kT there: 51.11
expected reversals there: 2.007e+04
tests ok
```
